**String Berry phases: principal values, unwrapping and the Chern obstruction**

For a gapped band of spinless electrons in a rectangular $a\times b$ cell the electronic polarization along $x$ is $P=-(e/b)\bar\phi/2\pi$, where $\phi(y)=-\mathrm{Im}\ln\prod\det\langle u_l|u_{l+1}\rangle$ is the phase of a string along $x=k_xa$ and $\bar\phi$ is its mean over $y=k_yb$ on a continuous branch; folding $m$ of $N$ strings down by $2\pi$ to principal values shifts $\bar\phi/2\pi$ by $-m/N$, and the branch winds by $-2\pi C$, with $C$ the total Chern number. The model is a set of coupled Rice–Mele chains, $H_{AA}=-H_{BB}=\Delta_0+2t\cos y$, $H_{AB}=v+2s\sin y+we^{-ix}$, in Hartree units. For $s=0$ the program asserts that unwrapped phases agree with position sums of open ribbons, a smooth-gauge integral and the integrated adiabatic current, that the principal-value error is $-m/N$ and approaches $-\arccos(\Delta_0/2t)/\pi$, and that the circular mean errs by $-\langle\delta^3\rangle/6$ for small spread $\delta$. For $s=0.05$ Ha it asserts that the slope and winding of $\phi$ match the Kubo curvature, that moving the window by $\pi/2$ shifts $\bar\phi/2\pi$ by $-C/4$, and that changes at a fixed window match the current. It also asserts the failure on a coarse mesh with zero winding, a step across a gap closure whose size, reduced modulo $2\pi$, is near $\pi$, closure for a time-reversed pair, and the windings of a three-dimensional stack. The output gives $P=-0.0894\ e/\text{bohr}$ against $-0.0060\ e/\text{bohr}$ from principal values, with quantum $0.25\ e/\text{bohr}$, and $C=1$ with winding $-1$ in the Chern case.

## Numerical check

```python
# Result under test: string Berry phases phi(y) = -Im ln prod_j det<u_j|u_j+1> (strings
# along x = kx*a, transverse angle y = ky*b) must be averaged on a branch continuous in y.
# P_el = -(e/b) mean(phi)/2pi (spinless, 2D, rectangular cell). Principal values (PV) shift
# mean(phi)/2pi by -m/N (m of N strings folded down by 2 pi). dphi/dy = -int Omega dx, so phi winds by -2 pi C (C Chern number).
# Model (Hartree): H_AA=-H_BB=D0+2t cos y+2tz cos z, H_AB=v+2s sin y+2sz sin z+w exp(-ix).
import numpy as np
from scipy import constants as sc
pi = np.pi; tp = 2*pi; rng = np.random.default_rng(1)
a, b = 6.0, 4.0
base = dict(v=0.05, w=0.10, D0=0.04, t=0.04, s=0.0, tz=0.0, sz=0.0)
chern = dict(base, s=0.05)
mesh = lambda n: tp*np.arange(n)/n
wrap = lambda q: (q + pi) % tp - pi

def mat(d, h):
    d, h = np.broadcast_arrays(d, h)
    M = np.zeros(d.shape + (2, 2), complex)
    M[..., 0, 0] = d; M[..., 1, 1] = -d; M[..., 0, 1] = h; M[..., 1, 0] = np.conj(h)
    return M
def ham(x, y, p, z=0.0):
    return mat(p['D0'] + 2*p['t']*np.cos(y) + 2*p['tz']*np.cos(z) + 0*x,
               p['v'] + 2*p['s']*np.sin(y) + 2*p['sz']*np.sin(z) + p['w']*np.exp(-1j*x))
def string_phase(H, nocc=1, shift=0.0):      # string index is axis -3; random gauge
    U = np.linalg.eigh(H)[1][..., :nocc]
    U = U*np.exp(1j*tp*rng.random(U.shape[:-2] + (1, nocc)))
    V = np.roll(U, -1, axis=-3); V[..., -1, :, :] *= np.exp(-1j*tp*shift)
    return -np.angle(np.prod(np.linalg.det(np.conj(np.swapaxes(U, -1, -2)) @ V), axis=-1))
def pv(y, p, nx=400, shift=0.0):
    return string_phase(ham(mesh(nx)[None, :], np.atleast_1d(y)[:, None], p), 1, shift)
def lift(q): return q[0] + np.concatenate(([0.0], np.cumsum(wrap(np.diff(q)))))
def winding(q, axis=0): return wrap(np.roll(q, -1, axis) - q).sum(axis)/tp
def closed_form(y, p, nx=4000):              # smooth-gauge integral, valid for s=0, v<w
    x = mesh(nx)[None, :]; D = (p['D0'] + 2*p['t']*np.cos(np.atleast_1d(y)))[:, None]
    E = np.sqrt(D**2 + p['v']**2 + p['w']**2 + 2*p['v']*p['w']*np.cos(x))
    return tp*np.mean(p['w']*(p['w'] + p['v']*np.cos(x))/(2*E*(E + D)), axis=1)
def kubo(x, y, p, second, z=0.0):            # curvature Omega_{x,second} of the lower band
    E, U = np.linalg.eigh(ham(x, y, p, z)); o = 0*x + 0*y
    dx = mat(o, -1j*p['w']*np.exp(-1j*x) + o)
    d2 = mat(-2*p['t']*np.sin(y) + o, 2*p['s']*np.cos(y) + o) if second == 'y' else mat(1 + o, o)
    el = lambda M, i, j: np.einsum('...a,...ab,...b->...', U[..., i].conj(), M, U[..., j])
    return -2*np.imag(el(dx, 0, 1)*el(d2, 1, 0))/(E[..., 1] - E[..., 0])**2
X, Y = mesh(128)[None, :], mesh(128)[:, None]
chern_number = lambda p, z=0.0: tp*kubo(X, Y, p, 'y', z).mean()
gap = lambda p: 2*np.linalg.eigvalsh(ham(X, Y, p))[..., 1].min()
def current_integral(p, D1, D2):             # change of mean(phi) from adiabatic current
    g, wt = np.polynomial.legendre.leggauss(12)
    return sum(-0.5*(D2 - D1)*wi*tp*kubo(X, Y, dict(p, D0=0.5*(D1 + D2 + (D2 - D1)*gi)), 'D').mean()
               for gi, wi in zip(g, wt))
def ribbon_position_sum(y, p, L):            # sites B_0..B_L-1, A_1..A_L, positions in units of a
    D = p['D0'] + 2*p['t']*np.cos(y); H = np.diag([-D]*L + [D]*L)
    for n in range(L):
        H[n, L + n] = H[L + n, n] = p['w']
        if n > 0: H[n, L + n - 1] = H[L + n - 1, n] = p['v']
    E, U = np.linalg.eigh(H); pos = np.concatenate((np.arange(L), np.arange(1, L + 1)))
    assert (E < 0).sum() == L and abs(E).min() > 0.049
    return (pos[:, None]*U[:, :L]**2).sum()
ribbon = lambda ys, p: tp*np.array([ribbon_position_sum(y, p, 31) - ribbon_position_sum(y, p, 30) - 30 for y in ys])

print(f"a={a} bohr, b={b} bohr; v,w,D0,t = {base['v']},{base['w']},{base['D0']},{base['t']} Ha")
C0 = chern_number(base); assert abs(C0) < 1e-8
print(f"s=0: min gap {gap(base):.4f} Ha, |C| = {abs(C0):.6f}")
e1, e2 = [pv(0.0, base, n)[0] - closed_form(0.0, base)[0] for n in (100, 200)]
assert 3.8 < e1/e2 < 4.2
print(f"string error at y=0: Nx=100 {e1:.3e}, Nx=200 {e2:.3e} rad, ratio {e1/e2:.3f}")
y10 = mesh(10); q10 = pv(y10, base); l10 = lift(q10); r10 = ribbon(y10, base)
assert abs(r10 - closed_form(y10, base)).max() < 1e-8 and abs(l10 - r10).max() < 1e-3
print("y(deg) Delta(Ha) PV lifted ribbon (rad), Nx=400, even in y")
for j in range(6):
    print(f"{36*j:4d} {base['D0']+2*base['t']*np.cos(y10[j]):8.4f} {q10[j]:8.4f} {l10[j]:8.4f} {r10[j]:8.4f}")
print(f"N=10 mean/2pi: PV {q10.mean()/tp:.5f}, lifted {l10.mean()/tp:.5f}, ribbon {r10.mean()/tp:.5f}")
for N in (10, 20, 40, 80):
    y = mesh(N); q = pv(y, base); ref = ribbon(y, base).mean()
    m = int((base['D0'] + 2*base['t']*np.cos(y) < 0).sum())
    assert abs((q.mean() - ref)/tp + m/N) < 2e-4 and abs(lift(q).mean() - ref)/tp < 2e-4
    assert abs(winding(q)) < 1e-9
    print(f"N={N}: m={m}, PV error {(q.mean()-ref)/tp:.4f} quanta, lifted mean/2pi {lift(q).mean()/tp:.5f}")
exact = closed_form(mesh(200), base).mean(); f = np.arccos(base['D0']/(2*base['t']))/pi
err = (pv(mesh(1000), base, 200).mean() - exact)/tp; assert abs(err + f) < 1.5e-3
print(f"f = {f:.5f}; N=1000 PV error {err:.4f} quanta; converged mean/2pi {exact/tp:.5f}")
conv = sc.e/sc.physical_constants['Bohr radius'][0]*1e12
for name, val in (("quantum e/b", 1/b), ("P_el true", -exact/tp/b), ("P_el PV limit", -(exact/tp - f)/b), ("PV error in P", f/b)):
    print(f"{name}: {val:.5f} e/bohr = {val*conv:.1f} pC/m")
print(f"mean Wannier centre {a*exact/tp:.4f} bohr")
y40 = mesh(40); q40 = pv(y40, base); qs = pv(y40, base, shift=-0.4)
assert abs(qs.mean()/tp + 0.4 - exact/tp) < 2e-4 and abs((qs.mean() - q40.mean())/tp + 0.4) > 0.3
print(f"shift tau=-0.4a, N=40: PV mean/2pi {qs.mean()/tp:.5f}, unshifted {q40.mean()/tp:.5f}")
qa = pv(y40, dict(base, D0=0.10)); ci = current_integral(base, 0.10, 0.04)
dl, dp = lift(q40).mean() - lift(qa).mean(), q40.mean() - qa.mean()
assert 0 < qa[0] < pi and 0 < q40[0] < pi and abs(dl - ci)/tp < 2e-4 and abs(dp - ci)/tp > 0.3
print(f"D0 0.10->0.04, change/2pi: current {ci/tp:.5f}, lifted {dl/tp:.5f}, PV {dp/tp:.5f}")
print(f"Delta P: true {-ci/tp/b:.5f} e/bohr = {-ci/tp/b*conv:.1f} pC/m, PV {-dp/tp/b:.5f} e/bohr = {-dp/tp/b*conv:.1f} pC/m")
cm = np.angle(np.exp(1j*q40).sum()); rec = cm + wrap(q40 - cm).mean()
assert abs(rec - exact)/tp < 2e-4 and abs(cm - exact)/tp > 5e-3
print(f"circular mean/2pi {cm/tp:.5f}, recentred PV mean/2pi {rec/tp:.5f}")
ls = lift(pv(y40, dict(base, t=0.005))); dev = ls - ls.mean()
ce = wrap(np.angle(np.exp(1j*ls).sum()) - ls.mean()); k3 = -(dev**3).mean()/6
assert abs(ce/k3 - 1) < 0.1
print(f"t=0.005 Ha: circular error {ce:.3e} rad, -<d^3>/6 {k3:.3e} rad")

C1 = chern_number(chern); assert abs(abs(C1) - 1) < 1e-6
print(f"s={chern['s']} Ha: min gap {gap(chern):.4f} Ha, C = {C1:.6f}")
y0, h = 2.3, 1e-3; qq = pv([y0 - h, y0 + h], chern, 2000); fd = wrap(qq[1] - qq[0])/(2*h)
ks = -tp*kubo(mesh(400), y0, chern, 'y').mean(); assert abs(fd/ks - 1) < 1e-3
print(f"slope at y={y0} rad: finite difference {fd:.4f}, -int Omega dx {ks:.4f}")
qc = pv(y40, chern); W = winding(qc); assert abs(W + C1) < 1e-6
ext = lift(pv(tp*np.arange(50)/40, chern)); dw = (ext[10:].mean() - ext[:40].mean())/tp
assert abs(dw + C1/4) < 1e-6
print(f"winding {W:.4f}; window moved by pi/2 changes mean/2pi by {dw:.4f}")
qb = pv(y40, dict(chern, D0=0.02)); cc = current_integral(chern, 0.02, 0.04)
dc = lift(qc).mean() - lift(qb).mean()
assert 0 < qb[0] < pi and 0 < qc[0] < pi and abs(dc - cc)/tp < 3e-4
print(f"Chern, D0 0.02->0.04, change/2pi: current {cc/tp:.5f}, lifted {dc/tp:.5f}")

near = dict(base, v=0.098)
for N, expected in ((10, -0.3), (100, 0.0)):
    q = pv(mesh(N), near, 800); ex = closed_form(mesh(N), near); st = abs(np.diff(ex)).max()
    er = (lift(q).mean() - ex.mean())/tp
    assert abs(er - expected) < 1e-3 and abs(winding(q)) < 1e-9 and (st > pi) == (N == 10)
    print(f"v=0.098 Ha, N={N}: true max step {st:.3f} rad, lifted error {er:.4f} quanta, |winding| {abs(winding(q)):.1f}")
for v, target in ((0.05, 0.0), (0.10, pi)):
    ends = [pv(0.0, dict(base, v=v, t=0.0, D0=d), 40000)[0] for d in (1e-4, -1e-4)]
    st = abs(wrap(ends[1] - ends[0])); assert abs(st - target) < 0.03
    print(f"v={v} Ha: |wrapped step| between Delta=+-1e-4 Ha: {st:.4f} rad")

xs, ys = mesh(200)[None, :], y40[:, None]
up, dn = ham(xs, ys, chern), ham(-xs, -ys, chern).conj()
def pair(lam):
    H = np.zeros(up.shape[:-2] + (4, 4), complex); g = lam*np.array([[0, 1], [-1, 0]])
    H[..., :2, :2] = up; H[..., 2:, 2:] = dn; H[..., :2, 2:] = g; H[..., 2:, :2] = g.T
    return H
pu, pd = string_phase(up), string_phase(dn)
assert abs(wrap(string_phase(pair(0.0), 2) - pu - pd)).max() < 1e-8
Wt = winding(string_phase(pair(0.01), 2))
assert abs(winding(pu) + C1) < 1e-6 and abs(winding(pd) - C1) < 1e-6 and abs(Wt) < 1e-9
print(f"TR pair: sector windings {winding(pu):.2f}, {winding(pd):.2f}; coupled 0.01 Ha |total| {abs(Wt):.2f}")

stack = dict(chern, tz=0.004, sz=0.004); C3 = chern_number(stack, 0.7); assert abs(C3 - C1) < 1e-5
px = string_phase(ham(mesh(100)[None, None, :], y40[:, None, None], stack, mesh(12)[None, :, None]))
pz = string_phase(ham(y40[:, None, None], y40[None, :, None], stack, mesh(24)[None, None, :]))
for q in (px, pz):
    d0, d1 = wrap(np.roll(q, -1, 0) - q), wrap(np.roll(q, -1, 1) - q)
    assert abs(d0 + np.roll(d1, -1, 0) - np.roll(d0, -1, 1) - d1).max() < 1e-9
assert abs(winding(px, 0) + C3).max() < 1e-5 and abs(winding(px, 1)).max() < 1e-9
assert abs(winding(pz, 0)).max() < 1e-9 and abs(winding(pz, 1)).max() < 1e-9 and abs(pz).max() > 0.01
print(f"3D, tz=sz=0.004 Ha: C_xy {C3:.4f}; x strings wind {winding(px,0)[0]:.2f} (ky), {abs(winding(px,1)).max():.2f} (kz)")
print(f"z strings wind {abs(winding(pz,0)).max():.2f} (kx), {abs(winding(pz,1)).max():.2f} (ky); max |phase| {abs(pz).max():.4f} rad")
print("tests ok")
```

Printed output:

```
a=6.0 bohr, b=4.0 bohr; v,w,D0,t = 0.05,0.1,0.04,0.04 Ha
s=0: min gap 0.1000 Ha, |C| = 0.000000
string error at y=0: Nx=100 -3.233e-04, Nx=200 -8.082e-05 rad, ratio 4.000
y(deg) Delta(Ha) PV lifted ribbon (rad), Nx=400, even in y
   0   0.1200   0.6550   0.6550   0.6551
  36   0.1047   0.7754   0.7754   0.7754
  72   0.0647   1.2686   1.2686   1.2686
 108   0.0153   2.5586   2.5586   2.5587
 144  -0.0247  -2.2330   4.0502   4.0501
 180  -0.0400  -1.7880   4.4952   4.4951
N=10 mean/2pi: PV 0.05739, lifted 0.35739, ribbon 0.35739
N=10: m=3, PV error -0.3000 quanta, lifted mean/2pi 0.35739
N=20: m=7, PV error -0.3500 quanta, lifted mean/2pi 0.35746
N=40: m=13, PV error -0.3250 quanta, lifted mean/2pi 0.35746
N=80: m=27, PV error -0.3375 quanta, lifted mean/2pi 0.35746
f = 0.33333; N=1000 PV error -0.3330 quanta; converged mean/2pi 0.35746
quantum e/b: 0.25000 e/bohr = 756.9 pC/m
P_el true: -0.08937 e/bohr = -270.6 pC/m
P_el PV limit: -0.00603 e/bohr = -18.3 pC/m
PV error in P: 0.08333 e/bohr = 252.3 pC/m
mean Wannier centre 2.1448 bohr
shift tau=-0.4a, N=40: PV mean/2pi -0.04254, unshifted 0.03246
D0 0.10->0.04, change/2pi: current 0.18418, lifted 0.18418, PV -0.14082
Delta P: true -0.04604 e/bohr = -139.4 pC/m, PV 0.03520 e/bohr = 106.6 pC/m
circular mean/2pi 0.26886, recentred PV mean/2pi 0.35746
t=0.005 Ha: circular error -8.954e-05 rad, -<d^3>/6 -8.855e-05 rad
s=0.05 Ha: min gap 0.0513 Ha, C = 1.000000
slope at y=2.3 rad: finite difference -2.0105, -int Omega dx -2.0105
winding -1.0000; window moved by pi/2 changes mean/2pi by -0.2500
Chern, D0 0.02->0.04, change/2pi: current -0.03820, lifted -0.03820
v=0.098 Ha, N=10: true max step 3.669 rad, lifted error -0.3000 quanta, |winding| 0.0
v=0.098 Ha, N=100: true max step 1.714 rad, lifted error -0.0000 quanta, |winding| 0.0
v=0.05 Ha: |wrapped step| between Delta=+-1e-4 Ha: 0.0078 rad
v=0.1 Ha: |wrapped step| between Delta=+-1e-4 Ha: 3.1326 rad
TR pair: sector windings -1.00, 1.00; coupled 0.01 Ha |total| 0.00
3D, tz=sz=0.004 Ha: C_xy 1.0000; x strings wind -1.00 (ky), 0.00 (kz)
z strings wind 0.00 (kx), 0.00 (ky); max |phase| 0.0549 rad
tests ok
```
